# Steady Passive-Film Thickness and Its Linear Potential Dependence in the Point-Defect Model: a numerical check

```python
"""
Steady thickness of a passive oxide film in the point-defect model.

Result under test, for a uniform field E independent of V and L:
  L_ss = {[1-(1+q)*alpha]*V - (1+q)*(beta*pH+phi0)
          - [ln(k7/k3) - n*pH*ln(10)]/(alpha3*chi*g)} / E
  q = alpha7*(delta-chi)/(alpha3*chi),  g = e/(k_B*T)
V: electrode potential; chi: cation charge in the oxide; delta: charge
(oxidation number) of the dissolved cation; k3, k7: rate constants of film
formation and film dissolution; alpha3, alpha7: their transfer coefficients;
alpha, beta, phi0: V share, pH share and constant of the film/solution drop;
n: dissolution order in H+.  Lengths in nm, potentials in V, times in s,
rate constants in mol/(cm2 s), molar volume in cm3/mol.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

FARADAY = const.e * const.N_A
KB_EV = const.k / const.e
NM_PER_CM = 1e7


def variant(p, **changes):
    return SimpleNamespace(**{**vars(p), **changes})


def interface_drops(L, V, p):
    phi_fs = p.alpha * V + p.beta * p.pH + p.phi0
    return V - phi_fs - p.field * L, phi_fs


def growth(L, V, p):
    phi_mf, _ = interface_drops(L, V, p)
    return (p.omega * NM_PER_CM * p.k3
            * np.exp(p.alpha3 * p.chi * p.g * phi_mf))


def dissolution(V, p):
    _, phi_fs = interface_drops(0.0, V, p)
    return (p.omega * NM_PER_CM * p.k7 * 10 ** (-p.n * p.pH)
            * np.exp(p.alpha7 * (p.delta - p.chi) * p.g * phi_fs))


def steady_formula(V, p):
    q = p.alpha7 * (p.delta - p.chi) / (p.alpha3 * p.chi)
    log_term = np.log(p.k7 / p.k3) - p.n * p.pH * np.log(10)
    return ((1 - (1 + q) * p.alpha) * V - (1 + q) * (p.beta * p.pH + p.phi0)
            - log_term / (p.alpha3 * p.chi * p.g)) / p.field


def steady_root(V, p):
    return brentq(lambda L: np.log(growth(L, V, p) / dissolution(V, p)),
                  -5, 25, xtol=1e-12)


def evolve(L0, potential, duration, p):
    b = p.alpha3 * p.chi * p.g * p.field
    run = solve_ivp(
        lambda t, y: [growth(y[0], potential(t), p)
                      - dissolution(potential(t), p)],
        (0, duration), [L0], method="Radau", rtol=1e-9, atol=1e-11,
        max_step=200,
        jac=lambda t, y: [[-b * growth(y[0], potential(t), p)]])
    assert run.success
    return run.t, run.y[0]


# ---- Atoms, charge and lattice sites in the seven defect reactions ----
# Columns: metal atoms, O, H, charge, cation sites, anion sites.
def reaction_changes(chi, delta):
    s = {"metal": (1, 0, 0, 0, 0, 0), "V_M": (0, 0, 0, -chi, 1, 0),
         "M_M": (1, 0, 0, 0, 1, 0), "M_i": (1, 0, 0, chi, 0, 0),
         "V_O": (0, 0, 0, 2, 0, 1), "O_O": (0, 1, 0, 0, 0, 1),
         "ion": (1, 0, 0, delta, 0, 0), "e": (0, 0, 0, -1, 0, 0),
         "H": (0, 0, 1, 1, 0, 0), "H2O": (0, 1, 2, 0, 0, 0),
         "oxide": (1, chi / 2, 0, 0, 1, chi / 2)}
    reactions = [
        {"metal": -1, "V_M": -1, "M_M": 1, "e": chi},
        {"metal": -1, "M_i": 1, "e": chi},
        {"metal": -1, "M_M": 1, "V_O": chi / 2, "e": chi},
        {"M_M": -1, "ion": 1, "V_M": 1, "e": delta - chi},
        {"M_i": -1, "ion": 1, "e": delta - chi},
        {"V_O": -1, "H2O": -1, "O_O": 1, "H": 2},
        {"oxide": -1, "H": -chi, "ion": 1, "H2O": chi / 2,
         "e": delta - chi}]
    return np.array([sum(k * np.array(s[name], float)
                         for name, k in r.items()) for r in reactions])


for charges in ((6, 6), (3, 3), (3, 6)):
    change = reaction_changes(*charges)
    assert np.allclose(change[:, :4], 0)
    assert np.allclose(change[:, 4], [0, 0, 1, 0, 0, 0, -1])
    assert np.allclose(change[:, 5], charges[0] / 2 * change[:, 4])

# ---- Example: WO3 on tungsten in acid, rough typical parameters ----
T = 298.15
current = 1e-6                       # A/cm2, equivalent of dissolution
film = SimpleNamespace(
    chi=6, delta=6, alpha=0.3, beta=-0.04, phi0=0.10, pH=2.0, n=0.0,
    alpha3=0.2, alpha7=0.5, field=0.35, g=1 / (KB_EV * T),
    omega=32.0, k3=1e-15, k7=current / (6 * FARADAY))
potentials = np.array([1.0, 2.0, 3.0, 4.0])
L_table = np.array([steady_formula(V, film) for V in potentials])
b = film.alpha3 * film.chi * film.g * film.field
rate7 = dissolution(1.0, film)
tau = 1 / (b * rate7)
slope = (1 - film.alpha) / film.field


def transient_formula(t, L0, L_end):
    return L_end + np.log(1 + np.expm1(b * (L0 - L_end))
                          * np.exp(-t / tau)) / b


# Time integration from thick films, and from a bare surface at 1 V.
final = []
for V, L_end in zip(potentials, L_table):
    t, L = evolve(12.0, lambda t, V=V: V, 3e4, film)
    assert np.max(abs(L - transient_formula(t, 12.0, L_end))) < 1e-5
    final.append(L[-1])
assert np.allclose(final, L_table, atol=1e-6)
assert np.allclose(np.diff(final), slope, atol=1e-5)
t, L = evolve(0.0, lambda t: 1.0, 40 * tau, film)
assert np.max(abs(L - transient_formula(t, 0.0, L_table[0]))) < 1e-5
assert abs(L[-1] - L_table[0]) < 1e-6

# Without dissolution, a film that forms irreversibly keeps growing
# logarithmically.
inert = variant(film, k7=0.0)
_, La = evolve(0.0, lambda t: 1.0, 1e4, inert)
t, Lb = evolve(0.0, lambda t: 1.0, 1e5, inert)
assert abs((Lb[-1] - La[-1]) - np.log(10) / b) < 1e-3 / b
log_law = np.log(1 + b * growth(0.0, 1.0, inert) * t) / b
assert np.max(abs(Lb - log_law)) < 1e-5

# ---- Valence-raising dissolution can reverse the slope ----
transpassive = variant(film, chi=3, delta=6, alpha3=0.15, alpha7=0.5,
                       field=0.3, n=0.4, k3=1e-12, k7=1e-20)
for case in (film, transpassive, variant(transpassive, alpha7=0.15)):
    for V in (0.9, 1.1, 1.3):
        for pH in (1.0, 3.0):
            c = variant(case, pH=pH)
            assert abs(steady_root(V, c) - steady_formula(V, c)) < 1e-8
trans_L = [steady_root(V, transpassive) for V in (1.0, 1.2)]
trans_slope = (trans_L[1] - trans_L[0]) / 0.2
assert trans_slope < 0 and min(trans_L) > 0
mild = variant(transpassive, alpha7=0.15)
assert steady_root(1.2, mild) > steady_root(1.0, mild)
pH_slope = steady_root(2.0, variant(film, pH=3.0)) - steady_root(2.0, film)

# ---- Potential sweeps ----
sweep_limit = rate7 / slope


def sweep_lag(s):
    return -np.log(1 + slope * s / rate7) / b


up = 1e-3
_, L = evolve(L_table[0], lambda t: 1 + up * t, 2000, film)
assert abs(L[-1] - steady_formula(3.0, film) - sweep_lag(up)) < 1e-5
down = -0.5 * sweep_limit
_, L = evolve(L_table[2], lambda t: 3 + down * t, 5000, film)
assert abs(L[-1] - steady_formula(3 + down * 5000, film)
           - sweep_lag(down)) < 1e-5
_, L = evolve(L_table[3], lambda t: 4 - 1e-3 * t, 2000, film)
fast_excess = L[-1] - steady_formula(2.0, film)
assert 0.9 * rate7 * 2000 < L_table[3] - L[-1] < rate7 * 2000
assert fast_excess > 1

# ---- Reverse of film formation, with an explicit vacancy hopping chain ----
hop = 0.27                           # nm, oxygen-site hop length
bias = film.g * film.field * hop     # half of 2*g*E*hop


def entry_vacancy(sites, u, exit_rate=0.3):
    """Vacancies on the site next to the metal, for unit steady inflow."""
    out, back = np.exp(u), np.exp(-u)
    A = np.zeros((sites, sites))
    for i in range(sites - 1):
        A[i, i] -= out
        A[i + 1, i] += out
        A[i + 1, i + 1] -= back
        A[i, i + 1] += back
    A[-1, -1] -= exit_rate
    source = np.zeros(sites)
    source[0] = -1
    return np.linalg.solve(A, source)[0]


phi_equal = 0.20   # V, drop at which forward and reverse rates are equal
c_strong = 1 / (2 * np.sinh(bias))


def reversible_drop(vacancy):
    def net(phi):
        forward = film.k3 * np.exp(film.alpha3 * film.chi * film.g * phi)
        ratio = (np.exp(-film.chi * film.g * (phi - phi_equal))
                 * (vacancy / c_strong) ** (film.chi / 2))
        return forward * (1 - ratio) / film.k7 - 1
    return brentq(net, -0.2, 0.8, xtol=1e-14)


sites = np.array([6, 10, 18, 30])
strong = np.array([entry_vacancy(N, bias) for N in sites])
assert np.allclose(strong, c_strong, rtol=1e-9)
drop_rev = np.array([reversible_drop(c) for c in strong])
L_rev = sites * hop
V_rev = (drop_rev + film.field * L_rev + film.beta * film.pH
         + film.phi0) / (1 - film.alpha)
assert np.allclose(np.diff(L_rev) / np.diff(V_rev), slope, rtol=1e-8)
weak = [reversible_drop(entry_vacancy(N, bias / 200)) for N in sites]
assert np.ptp(weak) > 3e-3
phi_pinned = interface_drops(L_table[0], 1.0, film)[0]
reverse_shift = -(drop_rev[0] - phi_pinned) / film.field
assert reverse_shift < -0.01

# ---- Space charge of the vacancies that carry the steady flux ----
permittivity = 50.0                  # relative, rough


def space_charge(D):
    """Vacancies per cm3 and field gradient in V/nm2; D in cm2/s."""
    speed = 2 * D * np.sinh(bias) / (hop / NM_PER_CM)
    density = film.chi / 2 * film.k7 / speed * const.N_A
    gradient = (2 * const.e * density * 1e6
                / (permittivity * const.epsilon_0)) * 1e-18
    return density, gradient


def charged_thickness(L0, gradient):
    """Same film drop, field E at the metal side, uniform vacancy density.

    This overstates the thinning and the curvature of L(V): the rising field
    speeds up the vacancies and so dilutes them. With dilution, L at 4 V is
    about 6.7 nm for D = 1e-16 cm2/s and 5.3 nm for D = 1e-17 cm2/s.
    """
    E = film.field
    return (np.sqrt(E**2 + 2 * gradient * E * L0) - E) / gradient


charge_rows = []
for D in (1e-16, 1e-17):
    density, gradient = space_charge(D)
    L_charged = charged_thickness(L_table, gradient)
    for L0, L1 in zip(L_table, L_charged):
        numeric = brentq(lambda x: quad(
            lambda z: film.field + gradient * z, 0, x)[0]
            - film.field * L0, 0, 20)
        assert abs(numeric - L1) < 1e-8
    steps = np.diff(L_charged)
    assert steps[0] > steps[1] > steps[2]
    charge_rows.append((D, density, gradient, L_charged))

# ---- Temperature, dissolution rate, band gap, layers ----
T_hot, activation_gap = 333.15, 0.5
hot = variant(film, g=1 / (KB_EV * T_hot), k7=film.k7 * np.exp(
    activation_gap / KB_EV * (1 / T - 1 / T_hot)))
hot_shift = steady_root(2.0, hot) - L_table[1]
hot_slope = steady_root(3.0, hot) - steady_root(2.0, hot)
assert abs(hot_slope - slope) < 1e-8
tenfold = steady_root(2.0, variant(film, k7=10 * film.k7)) - L_table[1]
assert abs(tenfold + np.log(10) / b) < 1e-8
onset = brentq(lambda V: steady_root(V, film), 0, 1)
band_gap = 3.0                       # eV, rough
V_gap = brentq(lambda V: film.field * steady_root(V, film) - band_gap, 1, 8)
layer = 0.38                         # nm, rough oxide layer spacing

print("INPUTS (rough values, WO3 on tungsten)")
print(f"temperature {T:.2f} K; pH {film.pH:.1f}; H+ order n {film.n:.1f}")
print(f"chi {film.chi}; delta {film.delta}; alpha {film.alpha:.2f}; "
      f"alpha3 {film.alpha3:.2f}")
print(f"beta {film.beta:.3f} V per pH; phi0 {film.phi0:.3f} V")
print(f"field {film.field*10:.2f} MV/cm = {film.field:.3f} V/nm")
print(f"molar volume {film.omega:.1f} cm3/mol")
print(f"dissolution current equivalent {current*1e6:.2f} uA/cm2")
print(f"k3 {film.k3:.3e} mol/(cm2 s); k7 {film.k7:.3e} mol/(cm2 s)")
print("STEADY FILM")
print(f"kT/e {1/film.g:.5f} V; ln(k7/k3) {np.log(film.k7/film.k3):.3f}")
print(f"pinned metal/film drop {phi_pinned:.4f} V")
print(f"slope dL/dV {slope:.3f} nm/V; onset potential {onset:.3f} V")
print(f"slope dL/dpH {pH_slope:.3f} nm per pH")
for V, L0, Ln in zip(potentials, L_table, final):
    mf, fs = interface_drops(L0, V, film)
    print(f"V {V:.1f} V: L {L0:.3f} nm (integrated {Ln:.3f}); drops "
          f"m/f {mf:.3f}, film {film.field*L0:.3f}, f/s {fs:.3f} V")
print("TIME AND SWEEP")
print(f"b {b:.2f} 1/nm; dissolution {rate7*3600:.3f} nm/h")
print(f"relaxation time {tau:.1f} s")
print(f"fastest followed downward sweep {sweep_limit*1e3:.3f} mV/s")
print(f"L-L_ss at +1 mV/s {sweep_lag(up):.3f} nm")
print(f"L-L_ss at half the downward limit {sweep_lag(down):.3f} nm")
print(f"excess after 4 to 2 V at -1 mV/s {fast_excess:.2f} nm")
print("VALENCE-RAISING CASE (chi 3, delta 6, round parameters)")
print(f"alpha {transpassive.alpha:.2f}; alpha3 {transpassive.alpha3:.2f}; "
      f"alpha7 {transpassive.alpha7:.2f}; field "
      f"{transpassive.field*10:.1f} MV/cm")
print(f"L at 1.0 V {trans_L[0]:.3f} nm; at 1.2 V {trans_L[1]:.3f} nm")
print(f"slope {trans_slope:.3f} nm/V")
print("NEGLECTED EFFECTS")
print(f"hop length {hop:.2f} nm; relative permittivity {permittivity:.0f}")
for D, density, gradient, Lc in charge_rows:
    print(f"D {D:.0e} cm2/s: vacancies {density:.2e} per cm3, taken as uniform (overstates thinning)")
    print(f"  field rise across film at 2 V {gradient*Lc[1]*10:.2f} MV/cm")
    print("  L at 1,2,3,4 V: " + ", ".join(f"{x:.2f}" for x in Lc) + " nm")
print(f"reverse step, equal rates at {phi_equal:.2f} V: "
      f"L shift {reverse_shift:.3f} nm")
print(f"at {T_hot:.2f} K, activation difference {activation_gap:.1f} eV: "
      f"L shift {hot_shift:.3f} nm")
print(f"tenfold dissolution rate: L shift {tenfold:.3f} nm")
print(f"film drop reaches gap of {band_gap:.1f} eV at V {V_gap:.2f} V")
print(f"layers of {layer:.2f} nm in film at 1 V: {L_table[0]/layer:.1f}")
print("done: every assertion held")
```

It prints:

```
INPUTS (rough values, WO3 on tungsten)
temperature 298.15 K; pH 2.0; H+ order n 0.0
chi 6; delta 6; alpha 0.30; alpha3 0.20
beta -0.040 V per pH; phi0 0.100 V
field 3.50 MV/cm = 0.350 V/nm
molar volume 32.0 cm3/mol
dissolution current equivalent 1.00 uA/cm2
k3 1.000e-15 mol/(cm2 s); k7 1.727e-12 mol/(cm2 s)
STEADY FILM
kT/e 0.02569 V; ln(k7/k3) 7.454
pinned metal/film drop 0.1596 V
slope dL/dV 2.000 nm/V; onset potential 0.257 V
slope dL/dpH 0.114 nm per pH
V 1.0 V: L 1.487 nm (integrated 1.487); drops m/f 0.160, film 0.520, f/s 0.320 V
V 2.0 V: L 3.487 nm (integrated 3.487); drops m/f 0.160, film 1.220, f/s 0.620 V
V 3.0 V: L 5.487 nm (integrated 5.487); drops m/f 0.160, film 1.920, f/s 0.920 V
V 4.0 V: L 7.487 nm (integrated 7.487); drops m/f 0.160, film 2.620, f/s 1.220 V
TIME AND SWEEP
b 16.35 1/nm; dissolution 1.990 nm/h
relaxation time 110.7 s
fastest followed downward sweep 0.276 mV/s
L-L_ss at +1 mV/s -0.094 nm
L-L_ss at half the downward limit 0.042 nm
excess after 4 to 2 V at -1 mV/s 2.91 nm
VALENCE-RAISING CASE (chi 3, delta 6, round parameters)
alpha 0.30; alpha3 0.15; alpha7 0.50; field 3.0 MV/cm
L at 1.0 V 2.567 nm; at 1.2 V 2.367 nm
slope -1.000 nm/V
NEGLECTED EFFECTS
hop length 0.27 nm; relative permittivity 50
D 1e-16 cm2/s: vacancies 2.13e+19 per cm3, taken as uniform (overstates thinning)
  field rise across film at 2 V 0.50 MV/cm
  L at 1,2,3,4 V: 1.44, 3.25, 4.95, 6.54 nm
D 1e-17 cm2/s: vacancies 2.13e+20 per cm3, taken as uniform (overstates thinning)
  field rise across film at 2 V 3.56 MV/cm
  L at 1,2,3,4 V: 1.18, 2.31, 3.21, 3.99 nm
reverse step, equal rates at 0.20 V: L shift -0.117 nm
at 333.15 K, activation difference 0.5 eV: L shift -0.193 nm
tenfold dissolution rate: L shift -0.141 nm
film drop reaches gap of 3.0 eV at V 4.54 V
layers of 0.38 nm in film at 1 V: 3.9
done: every assertion held
```
